**Hydration and van der Waals balance between flat silica surfaces**

The net pressure is $P(D)=P_0e^{-D/\lambda}-A/(6\pi D^3)$, where $D$ is the gap, $P_0$ and $\lambda$ are the hydration amplitude and decay length, and $A$ is the Hamaker constant. It vanishes at $D=-3\lambda W(-K^{1/3}/3)$ with $K=A/(6\pi P_0\lambda^3)$, where $W$ is the Lambert function, and two roots exist if $0<K<27/e^3$. The program asserts that a numerical pair summation reproduces the attraction, that the roots coincide with the extrema of the energy, and that the number of roots changes from two to none across the threshold. It also asserts the stability slopes, the energies at the roots, the sensitivities, the convergence of the hand iteration and the sphere–flat relation. For $A=4$ zJ, $P_0=5$ MPa and $\lambda=0.6$ nm, the output gives a stable gap of 4.67 nm and an unstable one of 0.447 nm. Retardation moves the stable gap to 4.80 nm, and a gap roughness of 0.3 nm moves it to 4.77 nm, each taken alone. For a 20 mV surface potential, the double-layer pressure at the stable gap is negligible at 1 mol/L of salt but exceeds the attraction at 0.1 mol/L.

## Verification by program

```python
"""Balance of hydration repulsion and van der Waals attraction, flat silica.

Result under test: P(D) = P0 exp(-D/lam) - A/(6 pi D^3) vanishes at
D = -3 lam W(-K^(1/3)/3), K = A/(6 pi P0 lam^3), if K < 27/e^3.
The lower Lambert branch gives the stable outer gap, the principal branch
the unstable inner gap.
D: gap (nm); lam: hydration decay length (nm); P0: hydration amplitude (MPa);
A: Hamaker constant (zJ); P: net pressure (MPa), positive = repulsion;
E: energy per area (mJ/m2).  1 zJ/nm^3 = 1 MPa and 1 zJ/nm^2 = 1 mJ/m2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw

pi = np.pi
A, P0, lam = 4.0, 5.0, 0.6
T = 298.15
kT = const.k * T * 1e21                      # zJ


def attraction(D, ham=A):
    return ham / (6 * pi * D**3)


def pressure(D, ham=A, decay=lam):
    return P0 * np.exp(-D / decay) - attraction(D, ham)


def energy(D):
    return lam * P0 * np.exp(-D / lam) - A / (12 * pi * D**2)


def balance_gap(branch, ham=A, decay=lam):
    K = ham / (6 * pi * P0 * decay**3)
    return -3 * decay * lambertw(-K**(1 / 3) / 3, branch).real


# Pair summation with C = rho = 1, hence A = pi^2. The weight (z - D)
# counts the pairs of layers whose vertical distance is z.
def pair_energy(D):
    return -dblquad(lambda r, z: (z - D) * 2 * pi * r / (r*r + z*z)**3,
                    D, np.inf, 0, np.inf)[0]


assert abs(pair_energy(1.0) / (-pi**2 / (12 * pi)) - 1) < 1e-5
step = 0.01
pair_pressure = (pair_energy(1 + step) - pair_energy(1 - step)) / (2 * step)
# central difference of D^-2 has relative error 2 step^2
assert abs(pair_pressure / attraction(1.0, pi**2) - 1) < 1e-3

# Roots against direct extremization of the energy
K = A / (6 * pi * P0 * lam**3)
D_in, D_out = balance_gap(0), balance_gap(-1)
well = minimize_scalar(energy, bounds=(3 * lam, 15), method="bounded",
                       options={"xatol": 1e-9})
top = minimize_scalar(lambda D: -energy(D), bounds=(0.25, 3 * lam),
                      method="bounded", options={"xatol": 1e-9})
assert abs(well.x - D_out) < 1e-5 and abs(top.x - D_in) < 1e-5

# Existence threshold by counting sign changes on a grid
A_max = 6 * pi * P0 * lam**3 * 27 * np.exp(-3)
grid = np.linspace(0.1, 10, 20001)


def count_roots(ham):
    return np.count_nonzero(np.diff(np.sign(pressure(grid, ham))))


assert count_roots(0.99 * A_max) == 2 and count_roots(1.01 * A_max) == 0

# Stability slope and energy at both balance gaps
slopes, energies = [], []
for D in (D_in, D_out):
    slope = attraction(D) * (3 / D - 1 / lam)
    numeric = (pressure(D + 1e-4) - pressure(D - 1e-4)) / 2e-4
    assert abs(numeric / slope - 1) < 1e-5
    E_root = attraction(D) * (lam - D / 2)
    work = quad(pressure, D, np.inf, epsabs=1e-12, epsrel=1e-10)[0]
    assert abs(work / E_root - 1) < 1e-5
    slopes.append(slope)
    energies.append(E_root)
assert slopes[0] > 0 > slopes[1]


# Hand iteration: attracted by the outer root, repelled by the inner root
def iterate(D):
    return lam * np.log(6 * pi * P0 * D**3 / A)


steps = [4.0]
for _ in range(40):
    steps.append(iterate(steps[-1]))
assert abs(steps[-1] - D_out) < 1e-10
ratio = (steps[12] - D_out) / (steps[11] - D_out)
assert abs(ratio - 3 * lam / D_out) < 1e-3
assert abs(iterate(D_in + 1e-3) - D_in) > 2e-3

# Sensitivities against directly solved roots of changed problems


def solved_outer(ham, decay):
    return brentq(lambda D: pressure(D, ham, decay), 3 * decay, 15,
                  xtol=1e-13)


sens_A = -lam / (1 - 3 * lam / D_out)
sens_lam = D_out / (1 - 3 * lam / D_out)
d = 1e-3
num_A = (solved_outer(A * np.exp(d), lam)
         - solved_outer(A * np.exp(-d), lam)) / (2 * d)
num_lam = (solved_outer(A, lam * np.exp(d))
           - solved_outer(A, lam * np.exp(-d))) / (2 * d)
assert abs(num_A / sens_A - 1) < 1e-4
assert abs(num_lam / sens_lam - 1) < 1e-4
D_A_double = solved_outer(2 * A, lam)
D_lam_up = solved_outer(A, 1.1 * lam)

# Large sphere near a flat: add the local pressure over the true sphere
D_zero = brentq(energy, 2 * lam, D_out)
R = 1000.0


def sphere_force(D):
    def ring(z):
        return 2 * pi * (R - z) * pressure(D + z)
    return (quad(ring, 0, 20, epsabs=1e-10)[0]
            + quad(ring, 20, R, epsabs=1e-10)[0])


for D in (D_zero, D_out):
    scale = A / (12 * pi * D**2)
    # the approximation has a relative error of order D/R
    assert abs(sphere_force(D) / (2 * pi * R) - energy(D)) < 0.01 * scale

# Retardation: Lifshitz pressure, one ultraviolet oscillator per medium
n_silica, n_water, nu_uv = 1.45, 1.33, 3.0e15
xi = 2 * pi * const.k * T / const.hbar * np.arange(1, 3001)[:, None]
shape = 1 / (1 + (xi / (2 * pi * nu_uv))**2)
eps1 = 1 + (n_silica**2 - 1) * shape
eps3 = 1 + (n_water**2 - 1) * shape


def lifshitz_A(D, nodes=40):
    t, w = np.polynomial.laguerre.laggauss(nodes)
    xi_c = xi / const.c * 1e-9               # 1/nm
    q_min = np.sqrt(eps3) * xi_c
    q = q_min + t / (2 * D)
    q1 = np.sqrt(q**2 + (eps1 - eps3) * xi_c**2)
    r_tm = (eps1 * q - eps3 * q1) / (eps1 * q + eps3 * q1)
    r_te = (q - q1) / (q + q1)
    decay = np.exp(-2 * q * D)
    total = sum(r**2 / (1 - r**2 * decay) for r in (r_tm, r_te))
    integral = np.sum(w * q**2 * total * np.exp(-2 * q_min * D)) / (2 * D)
    return 6 * pi * D**3 * kT / pi * integral


def trilog(y):
    return sum(y**s / s**3 for s in range(1, 200))


A_uv = 1.5 * kT * np.sum(trilog(((eps1 - eps3) / (eps1 + eps3))**2))
assert abs(lifshitz_A(0.01) / A_uv - 1) < 0.01
assert abs(lifshitz_A(D_out) / lifshitz_A(D_out, 80) - 1) < 1e-3
retard = lifshitz_A(D_out) / A_uv
D_retarded = brentq(
    lambda D: pressure(D, A * lifshitz_A(D) / A_uv), 4, 8)

# Salt: Debye length, static van der Waals term, double layer
eps_w, eps_s, psi = 78.4, 3.8, 0.020


def inverse_debye(molar):
    n = molar * 1e3 * const.N_A
    return 1e-9 * np.sqrt(2 * n * const.e**2
                          / (eps_w * const.epsilon_0 * const.k * T))


def static_A(D, kappa):
    def mode(k):
        q = np.hypot(k, kappa)
        r2 = ((eps_w * q - eps_s * k) / (eps_w * q + eps_s * k))**2
        return k * q * r2 / (np.exp(2 * q * D) - r2)
    return 3 * D**3 * kT * quad(mode, 0, 40 / D, epsabs=1e-14, limit=200)[0]


A_static = 0.75 * kT * trilog(((eps_w - eps_s) / (eps_w + eps_s))**2)
assert abs(static_A(2.0, 1e-6) / A_static - 1) < 1e-3
kap1, kap01 = inverse_debye(1.0), inverse_debye(0.1)
static_in, static_out = static_A(D_in, kap1), static_A(D_out, kap1)
D_in_static = brentq(lambda D: pressure(D, A + static_A(D, kap1)), 0.3, 1.2)
y_s = const.e * psi / (const.k * T)


def double_layer(D, molar):
    n = molar * const.N_A * 1e-24            # ions of each sign per nm^3
    return (64 * n * kT * np.tanh(y_s / 4)**2
            * np.exp(-inverse_debye(molar) * D))


def half_gap(y_mid):
    # y = y_mid + u^2 removes the endpoint singularity;
    # cosh a - cosh b = 2 sinh((a+b)/2) sinh((a-b)/2)
    def f(u):
        if u < 1e-9:
            return 2 / np.sqrt(2 * np.sinh(y_mid))
        return 2 * u / np.sqrt(4 * np.sinh(y_mid + u*u/2) * np.sinh(u*u/2))
    return quad(f, 0, np.sqrt(y_s - y_mid))[0]


y_mid = brentq(lambda y: half_gap(y) - kap01 * D_out / 2, 1e-3, 0.99 * y_s)
pb_full = 2 * 0.1 * const.N_A * 1e-24 * kT * (np.cosh(y_mid) - 1)
# weak overlap omits terms of relative order exp(-kappa D)
assert abs(double_layer(D_out, 0.1) / pb_full - 1) < 0.05
dl1, dl01 = double_layer(D_out, 1.0), double_layer(D_out, 0.1)

# Smooth roughness: Gaussian spread of the local gap. The nine nodes leave
# out the remote tail near contact, where the average of 1/D^3 diverges.
sigma = 0.3
g, gw = np.polynomial.hermite.hermgauss(9)


def rough_pressure(D):
    return np.sum(gw * pressure(D + np.sqrt(2) * sigma * g)) / np.sqrt(pi)


D_rough = brentq(rough_pressure, 3.5, 8)

# Applied load and the largest repulsion
peak = minimize_scalar(lambda D: -pressure(D), bounds=(D_in, D_out),
                       method="bounded")
load = 0.020
D_load = brentq(lambda D: pressure(D) - load, peak.x, D_out)
facet = 100.0**2

print(f"Hamaker constant A = {A:.1f} zJ")
print(f"hydration amplitude P0 = {P0:.1f} MPa")
print(f"decay length lam = {lam:.2f} nm")
print(f"temperature = {T:.2f} K, kT = {kT:.3f} zJ")
print(f"K = {K:.4f}, limit 27/e^3 = {27 * np.exp(-3):.4f}")
print(f"largest A with balance = {A_max:.2f} zJ")
print(f"outer (stable) gap = {D_out:.3f} nm")
print(f"outer gap / lam = {D_out / lam:.3f}")
print(f"inner (unstable) gap = {D_in:.3f} nm")
print(f"inner gap / lam = {D_in / lam:.3f}")
print("iteration (nm):", " ".join(f"{v:.3f}" for v in steps[:8]))
print(f"iteration error ratio 3 lam/D = {3 * lam / D_out:.3f}")
print(f"each pressure at outer gap = {1e3 * attraction(D_out):.3f} kPa")
print(f"each pressure at inner gap = {attraction(D_in):.3f} MPa")
print(f"dP/dD at outer gap = {1e3 * slopes[1]:.3f} kPa/nm")
print(f"dP/dD at inner gap = {slopes[0]:.2f} MPa/nm")
print(f"energy at outer gap = {1e3 * energies[1]:.3f} uJ/m2")
print(f"energy at inner gap = {energies[0]:.3f} mJ/m2")
print(f"well depth, 100 nm square = {-energies[1] * facet / kT:.2f} kT")
print(f"barrier, 100 nm square = {energies[0] * facet / kT:.0f} kT")
print(f"dD/dlnA = {sens_A:.3f} nm")
print(f"dD/dln(lam) = {sens_lam:.2f} nm")
print(f"outer gap with A doubled = {D_A_double:.3f} nm")
print(f"outer gap with lam up 10% = {D_lam_up:.3f} nm")
print(f"zero-energy gap (large sphere) = {D_zero:.3f} nm")
print(f"refractive indices: silica {n_silica}, water {n_water}")
print(f"ultraviolet frequency = {nu_uv:.1e} Hz")
print(f"oscillator-model dispersion A = {A_uv:.2f} zJ")
print(f"retardation factor at outer gap = {retard:.3f}")
print(f"outer gap with retardation = {D_retarded:.3f} nm")
print(f"static permittivities: water {eps_w}, silica {eps_s}")
print(f"static A without salt = {A_static:.2f} zJ")
print(f"static A, 1 mol/L, inner gap = {static_in:.2f} zJ")
print(f"static A, 1 mol/L, outer gap = {static_out:.1e} zJ")
print(f"inner gap with static term = {D_in_static:.3f} nm")
print(f"surface potential size = {1e3 * psi:.0f} mV")
print(f"Debye length, 1 mol/L = {1 / kap1:.3f} nm")
print(f"Debye length, 0.1 mol/L = {1 / kap01:.3f} nm")
print(f"double layer at outer gap, 1 mol/L = {1e6 * dl1:.2f} Pa")
print(f"double layer at outer gap, 0.1 mol/L = {1e3 * dl01:.2f} kPa")
print(f"same, full Poisson-Boltzmann = {1e3 * pb_full:.2f} kPa")
print(f"rms gap roughness = {sigma:.1f} nm")
print(f"outer gap with roughness = {D_rough:.3f} nm")
print(f"largest net repulsion = {-peak.fun:.3f} MPa")
print(f"gap of largest repulsion = {peak.x:.3f} nm")
print(f"applied load = {1e3 * load:.0f} kPa")
print(f"gap under that load = {D_load:.3f} nm")
print("all assertions hold")
```

Printed output:

```
Hamaker constant A = 4.0 zJ
hydration amplitude P0 = 5.0 MPa
decay length lam = 0.60 nm
temperature = 298.15 K, kT = 4.116 zJ
K = 0.1965, limit 27/e^3 = 1.3443
largest A with balance = 27.37 zJ
outer (stable) gap = 4.670 nm
outer gap / lam = 7.783
inner (unstable) gap = 0.447 nm
inner gap / lam = 0.745
iteration (nm): 4.000 4.391 4.559 4.627 4.653 4.663 4.667 4.669
iteration error ratio 3 lam/D = 0.385
each pressure at outer gap = 2.084 kPa
each pressure at inner gap = 2.373 MPa
dP/dD at outer gap = -2.134 kPa/nm
dP/dD at inner gap = 11.96 MPa/nm
energy at outer gap = -3.615 uJ/m2
energy at inner gap = 0.893 mJ/m2
well depth, 100 nm square = 8.78 kT
barrier, 100 nm square = 2170 kT
dD/dlnA = -0.976 nm
dD/dln(lam) = 7.60 nm
outer gap with A doubled = 3.955 nm
outer gap with lam up 10% = 5.438 nm
zero-energy gap (large sphere) = 3.513 nm
refractive indices: silica 1.45, water 1.33
ultraviolet frequency = 3.0e+15 Hz
oscillator-model dispersion A = 3.83 zJ
retardation factor at outer gap = 0.881
outer gap with retardation = 4.797 nm
static permittivities: water 78.4, silica 3.8
static A without salt = 2.91 zJ
static A, 1 mol/L, inner gap = 1.21 zJ
static A, 1 mol/L, outer gap = 6.8e-11 zJ
inner gap with static term = 0.495 nm
surface potential size = 20 mV
Debye length, 1 mol/L = 0.304 nm
Debye length, 0.1 mol/L = 0.961 nm
double layer at outer gap, 1 mol/L = 1.25 Pa
double layer at outer gap, 0.1 mol/L = 4.55 kPa
same, full Poisson-Boltzmann = 4.47 kPa
rms gap roughness = 0.3 nm
outer gap with roughness = 4.768 nm
largest net repulsion = 0.938 MPa
gap of largest repulsion = 0.705 nm
applied load = 20 kPa
gap under that load = 3.135 nm
all assertions hold
```
